# Openings for a Three-Site Precursor in a Triangular Inhibitor Layer

**Setting.** In one form of area-selective deposition, an inhibitor covers the surface on which no film is wanted. Assume that a precursor can land there only where the inhibitor is missing. Model the layer as a triangular lattice of $N$ sites with spacing $a$ and periodic edges, large enough that no small group of neighbouring sites wraps around the lattice and meets itself. Each site holds one inhibitor molecule or is vacant. It is vacant with probability $p$, independently of all other sites. The precursor needs three vacant sites, each of which is a nearest neighbour of the other two.

Use $N=10^6$ and $p=0.01$ where numbers are asked for.

## Part (a): landing places

**Question.** How many triples of mutually adjacent sites does the lattice contain? How many connected triples are not mutually adjacent?

**Answer.** Three mutually adjacent sites are the corners of an elementary triangle of side $a$. Every site has six nearest neighbours, spaced by $60^\circ$, and six elementary triangles meet at it. Counting triangles site by site gives $6N$, but each triangle is then counted once at each of its three corners. The number of triangles is therefore

$$
N_\triangle=\frac{6N}{3}=2N .
$$

A connected triple that is not a triangle has one middle site and two neighbours of that site which do not touch each other. The six neighbours form $\binom{6}{2}=15$ pairs. Six of these pairs are adjacent around the ring and would close a triangle, so $15-6=9$ remain. The middle site is unique, so nothing is counted twice, and there are $9N$ such triples.

A precursor that accepted any connected triple would thus have $2N+9N=11N$ possible places. The demand for mutual adjacency removes nine of every eleven.

## Part (b): the expected number of openings

**Question.** Call each vacant triangle an opening, and count overlapping triangles separately. Find the expected number of openings. Does the overlap of triangles spoil the calculation? Compare the result with the numbers of single vacancies and of adjacent vacant pairs.

**Answer.** Let $v_i=1$ if site $i$ is vacant and $v_i=0$ otherwise. For a triangle $t$ with corners $i,j,k$, define

$$
X_t=v_iv_jv_k ,
$$

which is 1 if all three corners are vacant and 0 otherwise. The three sites are independent, so the mean of the product is the product of the means:

$$
\langle X_t\rangle=\langle v_i\rangle\langle v_j\rangle\langle v_k\rangle=p^3=10^{-6}.
$$

The number of openings is $M=\sum_t X_t$. The mean of a sum is the sum of the means, whether or not its terms are independent. Hence

$$
\langle M\rangle=\sum_t\langle X_t\rangle=2Np^3
=2\times10^6\times10^{-6}=2 .
$$

Triangles that share sites are correlated, but this affects the scatter of $M$ and not its mean. What the derivation does need is independence of the three sites within one triangle.

The expected number of single vacancies is $Np=10\,000$. Each site has six bonds and each bond has two ends, so there are $3N$ adjacent pairs, and $3Np^2=300$ of them are vacant on average. Going from one required site to two and then to three lowers the expected number of places from 10 000 to 300 to 2. If any connected triple would do, the last number would be $11Np^3=11$.

The value 2 is an average over many layers. In 400 randomly generated lattices of a million sites each, the mean count was 2.047. The expected standard error of such a mean is 0.072, so the sample agrees with 2.

## Part (c): holes instead of triangles

**Question.** Two vacant triangles with a common edge form one hole. Let $H$ be the number of connected groups of vacancies that contain at least one vacant triangle. Find $\langle H\rangle$ through order $p^4$.

**Answer.** A hole with $m$ vacant triangles adds $m$ to $M$ but only 1 to $H$. Therefore

$$
M-H=\sum_{\text{holes}}(m-1).
$$

Only holes with $m\ge2$ contribute. Two different triangles have six corners between them. If they fit into four sites, they must share two, which means that they share an edge. The four sites then form a rhombus. Each of the $3N$ bonds is the common edge of one pair of triangles, so there are $3N$ rhombi.

A rhombus is entirely vacant with probability $p^4$. The further condition that no other vacancy touches it changes this only at order $p^5$. It has $m=2$ and contributes $m-1=1$. Every other hole with $m\ge2$ has at least five sites and enters at order $p^5$ or higher. Thus

$$
\langle M-H\rangle=3Np^4+O(Np^5),
$$

and

$$
\langle H\rangle=N\left(2p^3-3p^4\right)+O(Np^5).
$$

For the given numbers, $\langle H\rangle\simeq2-0.03=1.97$. Relative to the triangle count, the correction is $3p/2=1.5$ per cent. The distinction is minor here, but the expansion requires small $p$. At $p=0.1$ the two retained terms are about 3 per cent too high. At $p=0.3$ they give $0.030N$, whereas simulated lattices show about $0.020N$ holes, and above $p=2/3$ they turn negative.

## Part (d): scatter, and the chance of a clean area

**Question.** Find the variance of $M$. Then find, through order $p^4$ in the exponent, the probability $P_0$ that the area has no opening.

**Answer.** The variance of a sum contains the variance of each term and twice the covariance of each pair:

$$
\operatorname{Var}M=\sum_t\operatorname{Var}X_t
+2\sum_{t<t'}\operatorname{Cov}(X_t,X_{t'}).
$$

Since $X_t^2=X_t$, each single variance is $p^3-p^6$. Triangles without a common site are independent and have zero covariance. Two cases remain.

- **A common edge.** There are $3N$ such pairs. Both triangles are vacant if four sites are vacant, so the covariance is $p^4-p^6$.
- **Only a common corner.** The six triangles at a site form 15 pairs, of which six share an edge. The other nine share only that site, which gives $9N$ pairs. Five sites must be vacant, so the covariance is $p^5-p^6$.

Inserting these counts gives

$$
\operatorname{Var}M=N\left[2(p^3-p^6)+6(p^4-p^6)+18(p^5-p^6)\right].
$$

For the given numbers the three terms are 2.0000, 0.0600 and 0.0018. The variance is 2.0618 and the standard deviation is 1.436. A Poisson distribution of mean 2 would have variance 2, so the overlaps broaden the distribution only slightly. The scatter is nevertheless comparable with the mean, and a single layer may well show no opening, or four.

For the chance of no opening, note that $\prod_t(1-X_t)$ is 1 if every triangle is blocked and 0 otherwise. Hence

$$
P_0=\Big\langle\prod_t(1-X_t)\Big\rangle .
$$

Expand $\ln P_0$ in groups of triangles. If a group splits into two parts with no common site, its averages factorize. The logarithm turns the product into a sum, and no joint term survives. Only groups linked through common sites remain, and a group covering $m$ different sites contributes at order $p^m$ or higher. Through order $p^4$ these are single triangles and pairs with a common edge.

To find the coefficient for such a pair, write $A=\langle X_t\rangle$, $B=\langle X_{t'}\rangle$ and $C=\langle X_tX_{t'}\rangle$. Then

$$
\ln(1-A-B+C)=-A-B+(C-AB)-\tfrac12(A^2+B^2)+\dots
$$

The terms $-A-B$ belong to the single triangles. The joint term is $C-AB=p^4-p^6$, and the squares are of order $p^6$. Summing over $2N$ triangles and $3N$ pairs gives

$$
\ln P_0=-N(2p^3-3p^4)+O(Np^5).
$$

The exponent is minus the mean number of holes from part (c), as expected for rare, nearly independent holes. Numerically,

$$
P_0\simeq e^{-1.97}=0.1395 .
$$

About one million-site area in seven is free of openings.

This probability can also be computed without the expansion. Wrap the lattice into a long cylinder six sites around. Build a matrix whose element for two successive rows is the probability of the new row, or zero if the two rows enclose a vacant triangle. If $\lambda$ is the largest eigenvalue, each added row multiplies the probability of no opening by $\lambda$, so that $P_0\simeq\lambda^{N/6}$. Numerical diagonalization again gives 0.1395.

Of the 400 random lattices of part (b), 41 had no opening, a fraction of 0.1025. The standard error expected for this fraction is $\sqrt{0.1395\times0.8605/400}=0.017$, so the sample lies about 2.1 standard errors low. A deviation at least this large in either direction has a chance of 3 to 4 per cent. Since the expansion and the matrix calculation agree, sampling scatter is the likely reason, though this sample alone does not prove it.

## Part (e): a real length scale

**Question.** Take SiO2 covered by an alkylsilane-type inhibitor, with $a=0.5$ nm as a rough typical spacing. Find the density of openings, and the chance that a pad of $100\ \text{nm}\times100\ \text{nm}$ has at least one. Estimate the effect of a free edge.

**Answer.** The primitive cell is a rhombus of side $a$ and angle $60^\circ$. Its area is $\sqrt3a^2/2$, and it contains one site. The site density is

$$
\sigma=\frac{2}{\sqrt3\,a^2}
=\frac{2}{1.732\times0.25\ \text{nm}^2}=4.619\ \text{nm}^{-2}.
$$

A million sites cover $10^6/\sigma=2.165\times10^5\ \text{nm}^2$, a square about 465 nm on a side. The density of openings is

$$
2p^3\sigma=2\times10^{-6}\times4.619\times10^{14}\ \text{cm}^{-2}
=9.24\times10^8\ \text{cm}^{-2}.
$$

Two per million sites is thus a large number on the scale of a wafer.

The pad has $4.619\times10^4=46\,190$ sites, to four figures. Its mean number of openings is $46\,190\times2\times10^{-6}=0.0924$. With the hole rate from part (d), the chance of at least one opening is

$$
1-\exp(-46\,190\times1.97\times10^{-6})=1-e^{-0.0910}=0.087 .
$$

About one pad in eleven or twelve has an opening.

These figures ignore the pad's edge. A rhombic patch of $L\times L$ sites with free edges has $(L-1)^2$ cells of two triangles each, so its mean is $2(L-1)^2p^3$. For $L=1000$ this is 1.996 instead of 2. The relative loss is about $2/L$. A rhombic patch with as many sites as the pad has $L\simeq215$ and loses about 1 per cent. This counts only the sites of the patch itself; access from an uncovered neighbouring surface is a different problem.

## Part (f): when vacancies attract

**Question.** Suppose that each adjacent pair of vacancies lowers the energy by $J$, and that the layer is in equilibrium at temperature $T$. Keep the mean vacancy fraction fixed at $p$. Find the change in $\langle M\rangle$ to leading order in $p$, and its first correction. Evaluate it for an assumed $J=0.020$ eV at $T=423.15$ K.

**Answer.** Give each vacancy a weight $z$ and each adjacent vacant pair a weight $w=e^{J/kT}$. At low density, compare the weights with a chosen site or triangle vacant with the sum over all arrangements. Terms proportional to $N$ cancel in the ratio.

For one chosen vacancy, a second vacancy has six adjacent positions of weight $zw$ and $N-7$ others of weight $z$. Without the chosen vacancy there would be $N$ positions of weight $z$. Hence

$$
p=z\left[1+z(6w+N-7-N)+\dots\right]=z\left[1+z(6w-7)+\dots\right].
$$

A vacant triangle has three internal bonds and weight $z^3w^3$. Of its nine outside neighbours, three touch two corners and six touch one. The remaining $N-12$ sites touch none. Its probability is therefore

$$
p_\triangle=z^3w^3\left[1+z(3w^2+6w-12)+\dots\right].
$$

Dividing by $p^3=z^3[1+3z(6w-7)+\dots]$ gives

$$
\begin{aligned}
\frac{p_\triangle}{p^3}
&=w^3\left[1+z(3w^2+6w-12-18w+21)+\dots\right]\\
&=w^3\left[1+3p(w-1)(w-3)+\dots\right],
\end{aligned}
$$

where $z=p$ suffices in the correction. For $J=0$ we have $w=1$, and the independent result returns. Repulsion has $w<1$ and makes triangles rarer at small $p$.

At the given temperature $kT=0.03646$ eV, so $w=e^{0.5485}=1.731$ and $w^3=5.183$. The leading estimate is $2\times5.183=10.4$ openings per million sites. The correction is $3\times0.01\times0.731\times(-1.269)=-0.028$, which lowers the mean to 10.08. Summation over all $2^{16}$ arrangements of a periodic $4\times4$ lattice, with $z$ adjusted to keep $p=0.01$, also gives 10.08 when scaled to a million sites.

An attraction smaller than $kT$ thus raises the number of openings fivefold, although the number of vacancies is unchanged. The expansion holds only while the vacancies remain a dilute gas. At $p=0.01$ and this temperature they condense into large bare patches once $J$ exceeds about 0.059 eV, and the formula then no longer applies. At fixed coverage, the number of adjacent vacant pairs differs from the number of adjacent inhibitor pairs only by a constant, so $J$ is also the attraction between neighbouring inhibitor molecules. A rough Lennard-Jones estimate for alkyl chains 0.5 nm apart gives about 0.1 eV for eight carbons and 0.2 eV for eighteen. The value 0.020 eV therefore suits only short inhibitors, and the equilibrium picture also requires that the molecules can move. A measured vacancy fraction does not by itself fix the number of three-site openings.

## Part (g): use on a real surface

**Question.** How do uneven coverage, loss of inhibitor and repeated deposition cycles change the result? What does it say about selectivity on SiO2?

**Answer.** First let half of the area have vacancy fraction $p(1+s)$ and half $p(1-s)$, in regions so large that their borders do not matter. The overall vacancy fraction is still $p$, but the mean cube is

$$
\frac{p^3}{2}\left[(1+s)^3+(1-s)^3\right]=p^3(1+3s^2),
$$

because the odd powers of $s$ cancel. For an assumed $s=0.3$, the mean rises by 27 per cent, to 2.54 per million sites.

Next let inhibitor loss double the vacancy fraction to 2 per cent, with the vacancies still independent. The mean is multiplied by $2^3=8$ and becomes 16.

Finally consider 100 deposition cycles at fixed $p$. If the vacancies never move and none are filled, the same openings are offered each time, two on average. If they rearrange completely between cycles, each cycle offers a fresh set, and the expected total is $100\times2=200$. The first 100 random lattices of part (b) had 200 openings in all. The expected standard deviation of such a total is $\sqrt{100}\times1.436=14$, so this close agreement is fortuitous.

For alkylsilane layers on SiO2, the spacing of 0.5 nm and the resulting density of 4.6 molecules per nm² are rough values for dense packing. The temperature of 423 K lies in the usual range for atomic layer deposition. The vacancy fraction of 1 per cent is a choice that represents a well-packed layer, not a measured value. SiO2 films are normally amorphous, so their bonding sites do not form a regular lattice, and inhibitor molecules that interact need not leave independent vacancies. Neither the independence of the vacancies nor their behaviour between cycles should be taken for granted: even the weak attraction assumed in part (f), well below what long alkyl chains are likely to have, moves the mean from 2 to about 10, and complete rearrangement over 100 cycles raises the accumulated number to 200.

An opening is a place where, by the assumption of the model, the precursor fits. If the inhibitors are taken as touching discs of diameter 0.5 nm, a vacant triangle frees a circle about 0.65 nm across and a vacant rhombus about 0.82 nm, against 0.5 nm for a single vacancy or a straight row of vacancies. It is not yet a nucleus, since the molecule must also arrive, react and remain. Conversely, a flexible inhibitor may bend aside and admit a precursor where this model forbids it. Within the model, each further vacant site that a precursor needs costs a factor $p$, but the number of shapes it accepts multiplies the result. A rhombus of four sites has $3Np^4=0.03$ openings against 2 for the triangle. Enumeration gives 44 connected four-site shapes per site. A precursor that accepts any of them has $44Np^4=0.44$ openings, and this count of overlapping placements overtakes that of the triangle above $p=2/44\simeq0.045$. Counted as separate holes, the crossing lies near $p=0.07$. A larger footprint therefore means far fewer openings when footprints of similar rigidity are compared, the vacancies stay sparse and nearly independent, and the precursor cannot displace the inhibitor.
